**Minimum cold-end heat of a conduction-cooled current lead**

The program tests $Q_{\min}=I\sqrt{L_0(T_h^2-T_c^2)}$, where $I$ is the current, $L_0$ the Lorenz number, and $T_h$ and $T_c$ the end temperatures. It solves the heat equation in position by finite volumes and minimizes the cold-end heat over length. It asserts agreement with the formula for a copper model and for constant resistivity, and it also asserts that a tapered copper lead with the predicted geometry factor reaches the minimum. All three give 46.89 mW/A between 300 K and 4 K. Further assertions cover the voltage law, the temperature profile, the interior peak, the runaway limit, a variable Lorenz ratio, the Thomson shift and a lead with a 50 K intercept. For a 10 A copper lead 500 mm long, the output gives a diameter of 0.936 mm, a cold-end heat of 468.9 mW and a runaway current of 11.65 A. It also shows that unshielded 300 K walls add 23.4 mW at emissivity 0.05 and 311.6 mW at emissivity 0.8.

## Verification by program

```python
"""
Result under test: a conduction-cooled lead with kappa*rho = L0*T, carrying
current I between T_hot and T_cold, delivers at least
    Q_cold = I*sqrt(L0*(T_hot**2 - T_cold**2))
to its cold end, for any resistivity rho(T) and any cross-section profile.
kappa: thermal conductivity, L0 = (pi^2/3)(k_B/e)^2: Lorenz number.
q = Q/I: heat per ampere (W/A = V); V: voltage along the lead.
Geometry factor: I * integral of dx/area (A/m).
The reference side solves the heat equation in position by finite volumes.
"""
import numpy as np
from scipy.constants import k as k_B, e as e_charge, sigma as sigma_SB, pi
from scipy.integrate import quad, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.linalg import solveh_banded
from scipy.optimize import minimize_scalar

L0 = pi**2 / 3 * (k_B / e_charge)**2
T_hot, T_cold, T_mid = 300.0, 4.0, 50.0      # K
current, length = 10.0, 0.5                  # A, m
rho_300, RRR, T_BG = 1.7e-8, 100.0, 340.0    # rough copper values
T_TOP = 700.0                                # upper end of property tables, K


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# Lorenz number from the thermal window of the Fermi function
window = quad(lambda x: x**2 / (4 * np.cosh(x / 2)**2), -60, 60,
              points=[0.0], limit=200)[0]
assert close((k_B / e_charge)**2 * window, L0, 1e-8)


# Copper resistivity: residual part plus Bloch-Grueneisen phonon part
def phonon_shape(T):
    top = min(T_BG / T, 60.0)
    integral = quad(lambda x: x**5 / (4 * np.sinh(x / 2)**2), 0, top,
                    limit=200)[0]
    return (T / T_BG)**5 * integral


T_nodes = np.linspace(2.0, T_TOP, 1397)
shape_spline = CubicSpline(T_nodes, [phonon_shape(T) for T in T_nodes])
rho_residual = rho_300 / RRR


def rho_copper(T):
    return rho_residual + (rho_300 - rho_residual) * (
        shape_spline(T) / shape_spline(300.0))


class Metal:
    """Resistivity, conductivity and the integral of kappa over T."""
    def __init__(self, rho, lorenz=lambda T: L0 + 0 * T):
        self.rho, self.lorenz = rho, lorenz
        self.T = np.linspace(2.0, T_TOP, 6981)
        self.heat_potential = CubicSpline(
            self.T, self.kappa(self.T)).antiderivative()
        self.table = self.heat_potential(self.T)

    def kappa(self, T):
        return self.lorenz(T) * T / self.rho(T)


def solve_lead(metal, I, span, area, Th=T_hot, Tc=T_cold,
               emissivity=0.0, n=800):
    """Steady state of a lead; area is a function of position (cold end = 0)."""
    x = np.linspace(0, span, n + 1)
    h = span / n
    A = area(x) + 0 * x
    G = (area(0.5 * (x[1:] + x[:-1])) + 0 * x[1:]) / h
    bands = np.zeros((2, n - 1))
    bands[1] = G[:-1] + G[1:]
    bands[0, 1:] = -G[1:-1]
    left, right = metal.heat_potential(Tc), metal.heat_potential(Th)
    P = np.linspace(left, right, n + 1)
    weight = 0.5 if emissivity > 0 else 1.0
    for _ in range(20000):
        T = np.interp(P, metal.table, metal.T)
        joule = I**2 * metal.rho(T) * h / A
        wall = emissivity * sigma_SB * (T_hot**4 - T**4)
        source = joule + wall * 2 * np.sqrt(pi * A) * h
        rhs = source[1:-1].copy()
        rhs[0] += G[0] * left
        rhs[-1] += G[-1] * right
        step = solveh_banded(bands, rhs) - P[1:-1]
        P[1:-1] += weight * step
        if np.max(np.abs(step)) < 1e-11 * right:
            break
    else:
        raise RuntimeError("no convergence")
    T = np.interp(P, metal.table, metal.T)
    field = I * metal.rho(T) / A
    phi = np.concatenate(([0], np.cumsum(0.5 * h * (field[1:] + field[:-1]))))
    return dict(T=T, phi=phi, V=phi[-1], peak=T.max(),
                Qc=G[0] * (P[1] - P[0]) + source[0] / 2,
                Qh=G[-1] * (P[-1] - P[-2]) - source[-1] / 2)


def q_min(Th, Tc):
    return np.sqrt(L0 * (Th**2 - Tc**2))


def branch(metal, T_start, T_peak):
    """Geometry factor between T_start and a point of zero heat flow."""
    return quad(lambda a: metal.kappa(T_peak * np.sin(a)) / np.sqrt(L0),
                np.arcsin(T_start / T_peak), pi / 2, limit=300)[0]


def best_length(metal, A, low, high):
    fit = minimize_scalar(
        lambda s: solve_lead(metal, current, s, lambda x: A)["Qc"],
        bounds=(low, high), method="bounded", options={"xatol": 1e-5 * high})
    return fit.x, fit.fun / current


copper = Metal(rho_copper)
alloy = Metal(lambda T: 5e-8 + 0 * T)
q0 = q_min(T_hot, T_cold)

# Minimum over length, for two very different resistivity laws
factor = branch(copper, T_cold, T_hot)
area_opt = current * length / factor
span_num, q_num = best_length(copper, area_opt, 0.5 * length, 1.1 * length)
assert close(q_num, q0, 5e-4) and close(span_num, length, 1e-2)
factor_alloy = branch(alloy, T_cold, T_hot)
area_alloy = current * length / factor_alloy
span_alloy, q_alloy = best_length(alloy, area_alloy, 0.4 * length, 1.7 * length)
assert close(q_alloy, q0, 5e-4) and close(span_alloy, length, 1e-2)

# A tapered copper lead, twice as thick at the warm end
A_thin = current * length * np.log(2) / factor
taper = solve_lead(copper, current, length, lambda x: A_thin * (1 + x / length))
assert close(taper["Qc"] / current, q0, 1e-3)
assert abs(taper["Qh"]) < 5e-3 * taper["Qc"]


# The optimized copper lead at other currents
def run(ratio, **options):
    return solve_lead(copper, ratio * current, length,
                      lambda x: area_opt, **options)


idle, half, full, over = run(0.0), run(0.5), run(1.0), run(1.1)
idle_formula = area_opt / length * quad(copper.kappa, T_cold, T_hot,
                                        limit=300)[0]
assert close(idle["Qc"], idle_formula, 1e-4)
for ratio, state in ((0.5, half), (1.0, full), (1.1, over)):
    q, V = state["Qc"] / (ratio * current), state["V"]
    assert close(q, V / 2 + q0**2 / (2 * V), 1e-3)
    profile = np.sqrt(T_cold**2 + (2 * q * state["phi"] - state["phi"]**2) / L0)
    assert np.max(np.abs(profile - state["T"])) < 0.5
assert close(full["V"], q0, 5e-3)
peak_formula = np.sqrt(T_cold**2 + (over["Qc"] / (1.1 * current))**2 / L0)
assert over["peak"] > T_hot + 1 and abs(over["peak"] - peak_formula) < 0.5

# Runaway: largest geometry factor that any interior peak can support
fold = minimize_scalar(
    lambda Tm: -branch(copper, T_cold, Tm) - branch(copper, T_hot, Tm),
    bounds=(T_hot + 1, T_TOP - 5), method="bounded")
runaway_ratio, T_fold = -fold.fun / factor, fold.x
assert T_hot + 5 < T_fold < T_TOP - 20
assert run(0.97 * runaway_ratio)["peak"] < T_fold
assert run(1.03 * runaway_ratio)["peak"] > T_TOP - 1   # leaves the table

# Heat intercept: each section optimized separately
stage = {}
for name, Th, Tc in (("upper", T_hot, T_mid), ("lower", T_mid, T_cold)):
    F = branch(copper, Tc, Th)
    part = solve_lead(copper, current, length,
                      lambda x: current * length / F, Th=Th, Tc=Tc)
    assert close(part["Qc"] / current, q_min(Th, Tc), 1e-3)
    assert abs(part["Qh"]) < 5e-3 * part["Qc"]
    stage[name] = (F, part["Qc"] / current)


# Neglected effect: Lorenz ratio with a rough dip to one half near 40 K
def lorenz_dip(T):
    return L0 * (1 - 0.5 * np.exp(-np.log(T / 40.0)**2))


q_dip = np.sqrt(2 * quad(lambda T: lorenz_dip(T) * T, T_cold, T_hot)[0])
span_dip, q_dip_num = best_length(Metal(rho_copper, lorenz_dip), area_opt,
                                  0.4 * length, 0.95 * length)
assert close(q_dip_num, q_dip, 1e-3)

# Neglected effect: radiation from unshielded walls at T_hot
bright, enamel = run(1.0, emissivity=0.05), run(1.0, emissivity=0.8)
assert full["Qc"] < bright["Qc"] < enamel["Qc"]

# Neglected effect: Thomson heat, thermopower S = slope*T, both current signs
S_300 = 1.8e-6
slope = S_300 / 300.0
q_signed = []
for sign in (1, -1):
    sol = solve_ivp(
        lambda y, u: -L0 + sign * slope * np.sqrt(2 * np.maximum(u, 0)),
        (T_hot**2 / 2, T_cold**2 / 2), [0.0], rtol=1e-9, atol=1e-14)
    q_signed.append(np.sqrt(2 * sol.y[0, -1]))
thomson = abs(q_signed[1] - q_signed[0]) / 2
assert close(thomson, slope * q0**2 / (3 * L0), 1e-2)
assert close(sum(q_signed) / 2, q0, 1e-4)

R_joint = 1e-5                                # ohm, rough
mm = 1e3
print(f"Lorenz number L0: {L0:.4e} W ohm/K^2")
print(f"End temperatures: {T_hot:.0f} K and {T_cold:.0f} K")
print(f"Minimum cold-end heat, formula: {q0*1e3:.2f} mW/A")
print(f"Minimum, finite volumes, copper: {q_num*1e3:.2f} mW/A")
print(f"Minimum, finite volumes, constant rho: {q_alloy*1e3:.2f} mW/A")
print(f"Cold-end heat, tapered copper: {taper['Qc']/current*1e3:.2f} mW/A")
print(f"Constant resistivity used: {alloy.rho(300.0)*1e8:.1f} uohm cm")
print(f"Copper resistivity at 300 K: {rho_300*1e8:.2f} uohm cm")
print(f"Copper residual resistivity: {rho_residual*1e8:.4f} uohm cm")
print(f"Residual resistance ratio: {RRR:.0f}")
print(f"Bloch-Grueneisen temperature: {T_BG:.0f} K")
print(f"Copper kappa at 300 K, model: {copper.kappa(300.0):.0f} W/(m K)")
print(f"Copper kappa at 4 K, model: {copper.kappa(4.0):.0f} W/(m K)")
print(f"Optimum geometry factor, copper: {factor:.3e} A/m")
print(f"Optimum geometry factor, constant rho: {factor_alloy:.3e} A/m")
print(f"Current and length: {current:.0f} A, {length*mm:.0f} mm")
print(f"Optimum copper area: {area_opt*mm**2:.3f} mm^2")
print(f"Optimum wire diameter: {2*np.sqrt(area_opt/pi)*mm:.3f} mm")
print(f"Optimum length found numerically: {span_num*mm:.1f} mm")
print(f"Voltage at design current: {full['V']*1e3:.2f} mV")
print(f"Cold-end heat at design current: {full['Qc']*1e3:.1f} mW")
print(f"Cold-end heat at zero current: {idle['Qc']*1e3:.1f} mW")
print(f"Zero-current / design heat: {idle['Qc']/full['Qc']:.3f}")
for label, ratio, state in (("half", 0.5, half), ("1.1 x", 1.1, over)):
    print(f"At {label} current: voltage {state['V']*1e3:.2f} mV")
    print(f"At {label} current: cold heat {state['Qc']*1e3:.1f} mW")
    print(f"At {label} current: heat per ampere "
          f"{state['Qc']/(ratio*current)*1e3:.2f} mW/A")
    print(f"At {label} current: warm-end inflow {state['Qh']*1e3:.1f} mW")
print(f"Peak temperature at 1.1 x current: {over['peak']:.1f} K")
print(f"Runaway current / design current: {runaway_ratio:.3f}")
print(f"Runaway current: {runaway_ratio*current:.2f} A")
print(f"Peak temperature at runaway limit: {T_fold:.0f} K")
print(f"Intercept temperature: {T_mid:.0f} K")
print(f"Heat to intercept: {stage['upper'][1]*1e3:.2f} mW/A")
print(f"Heat to 4 K with intercept: {stage['lower'][1]*1e3:.2f} mW/A")
print(f"Geometry factor, upper section: {stage['upper'][0]:.3e} A/m")
print(f"Geometry factor, lower section: {stage['lower'][0]:.3e} A/m")
print(f"Lorenz dip: L/L0 at 40 K {lorenz_dip(40.0)/L0:.2f}, "
      f"100 K {lorenz_dip(100.0)/L0:.2f}, 300 K {lorenz_dip(300.0)/L0:.2f}")
print(f"Minimum with Lorenz dip: {q_dip*1e3:.2f} mW/A")
print(f"Change from Lorenz dip: {(q_dip/q0-1)*100:.1f} %")
print(f"Optimum length with Lorenz dip: {span_dip*mm:.0f} mm")
print(f"Added by 300 K walls, emissivity 0.05: "
      f"{(bright['Qc']-full['Qc'])*1e3:.1f} mW")
print(f"Added by 300 K walls, emissivity 0.8: "
      f"{(enamel['Qc']-full['Qc'])*1e3:.1f} mW")
print(f"Thermopower at 300 K, rough: {S_300*1e6:.1f} uV/K")
print(f"Thomson shift, plus or minus: {thomson*1e3:.3f} mW/A")
print(f"Peltier heat at cold joint: {slope*T_cold**2*1e3:.1e} mW/A")
print(f"Cold joint resistance, rough: {R_joint*1e6:.0f} uohm")
print(f"Cold joint heat: {current*R_joint*1e3:.2f} mW/A")
print("all tests passed")
```

Running it gives:

```
Lorenz number L0: 2.4430e-08 W ohm/K^2
End temperatures: 300 K and 4 K
Minimum cold-end heat, formula: 46.89 mW/A
Minimum, finite volumes, copper: 46.89 mW/A
Minimum, finite volumes, constant rho: 46.89 mW/A
Cold-end heat, tapered copper: 46.89 mW/A
Constant resistivity used: 5.0 uohm cm
Copper resistivity at 300 K: 1.70 uohm cm
Copper residual resistivity: 0.0170 uohm cm
Residual resistance ratio: 100
Bloch-Grueneisen temperature: 340 K
Copper kappa at 300 K, model: 431 W/(m K)
Copper kappa at 4 K, model: 575 W/(m K)
Optimum geometry factor, copper: 7.263e+06 A/m
Optimum geometry factor, constant rho: 9.377e+05 A/m
Current and length: 10 A, 500 mm
Optimum copper area: 0.688 mm^2
Optimum wire diameter: 0.936 mm
Optimum length found numerically: 500.0 mm
Voltage at design current: 46.89 mV
Cold-end heat at design current: 468.9 mW
Cold-end heat at zero current: 362.2 mW
Zero-current / design heat: 0.772
At half current: voltage 16.31 mV
At half current: cold heat 377.8 mW
At half current: heat per ampere 75.56 mW/A
At half current: warm-end inflow 296.3 mW
At 1.1 x current: voltage 65.36 mV
At 1.1 x current: cold heat 544.5 mW
At 1.1 x current: heat per ampere 49.50 mW/A
At 1.1 x current: warm-end inflow -174.5 mW
Peak temperature at 1.1 x current: 316.7 K
Runaway current / design current: 1.165
Runaway current: 11.65 A
Peak temperature at runaway limit: 495 K
Intercept temperature: 50 K
Heat to intercept: 46.23 mW/A
Heat to 4 K with intercept: 7.79 mW/A
Geometry factor, upper section: 4.873e+06 A/m
Geometry factor, lower section: 2.256e+07 A/m
Lorenz dip: L/L0 at 40 K 0.50, 100 K 0.78, 300 K 0.99
Minimum with Lorenz dip: 44.99 mW/A
Change from Lorenz dip: -4.0 %
Optimum length with Lorenz dip: 403 mm
Added by 300 K walls, emissivity 0.05: 23.4 mW
Added by 300 K walls, emissivity 0.8: 311.6 mW
Thermopower at 300 K, rough: 1.8 uV/K
Thomson shift, plus or minus: 0.180 mW/A
Peltier heat at cold joint: 9.6e-05 mW/A
Cold joint resistance, rough: 10 uohm
Cold joint heat: 0.10 mW/A
all tests passed
```
